# Zone condition and sidewall facets at mask edges on (001) silicon

**Q:** I grow silicon selectively in oxide windows on (001) wafers. With window edges along \(\langle110\rangle\) I get sloping {111} and {113} facets beside the oxide. I am told to turn the mask by 45°, so that the edges run along \(\langle100\rangle\). The crystal and the gas are the same, so why should the direction of a line on the mask matter?

**A:** Because a flat sidewall that runs parallel to a straight edge must contain the direction of that edge, and a given crystal plane contains only certain directions.

Measure positions along the three cubic axes in units of the lattice constant \(a\). A plane with Miller indices \((hkl)\) is the set of points

\[
hx+ky+lz=c ,
\]

with \(c\) fixed. Start at a point of this plane and move along the edge direction \([uvw]\) by an amount \(s\). The coordinates become \(x+su,\;y+sv,\;z+sw\), and the left side becomes

\[
h(x+su)+k(y+sv)+l(z+sw)=c+s\,(hu+kv+lw).
\]

We stay in the plane for every \(s\) if, and only if, the bracket vanishes:

\[
hu+kv+lw=0 .
\]

This is the zone condition. It contains no growth rate, temperature or surface energy. It says which flat sidewalls are geometrically possible, and no more than that.

**Q:** Then show me that it gives the facets I see at a \(\langle110\rangle\) edge.

**A:** Take the edge along \([110]\), so \(u=v=1\) and \(w=0\). The condition becomes \(h+k=0\), or \(h=-k\). I keep planes whose outward normal points upward or sideways, \(l\ge0\), since the film grows up from the window floor.

- In {111} every index is \(\pm1\). With \(l=1\) and \(h=-k\) we get \((1\bar11)\) and \((\bar111)\), one for each side of the window.
- In {113} the indices are \(\pm1,\pm1,\pm3\) in some order. Since \(h\) and \(k\) must have equal size, the 3 must be \(l\). We get \((1\bar13)\) and \((\bar113)\).
- In {110} one index is zero. If it were \(h\) or \(k\), the other of the two would be \(\pm1\) and the sum could not vanish. So \(l=0\), which leaves \((1\bar10)\) and \((\bar110)\).

In a cubic crystal the normal to \((hkl)\) is the vector \([hkl]\), so the tilt \(\theta\) of a plane from the (001) surface follows from the scalar product with \([001]\):

\[
\cos\theta=\frac{l}{\sqrt{h^2+k^2+l^2}} .
\]

This gives \(\cos\theta=1/\sqrt3\) and \(\theta=54.7^\circ\) for \((1\bar11)\), and \(\cos\theta=3/\sqrt{11}\) and \(\theta=25.2^\circ\) for \((1\bar13)\). For \((1\bar10)\) it gives 90°. A {110} sidewall is therefore permitted at this edge too, but it is vertical and coincides with the oxide wall.

**Q:** And after the turn?

**A:** Now \(u=1\) and \(v=w=0\), so the condition shrinks to

\[
h=0 .
\]

No member of {111} has a zero index, and no member of {113} has one. Permuting the indices or changing their signs cannot create a zero. Both families are excluded as flat sidewalls along this edge. The same holds for any plane whose three indices are all odd, because zero is even.

The {110} family does have a zero to offer. Placing it first gives \((011)\) and \((0\bar11)\), with \(\cos\theta=1/\sqrt2\) and \(\theta=45^\circ\). The turn thus removes the sloping {111} and {113} sidewalls and changes the permitted {110} sidewall from vertical to sloping.

Other planes with \(h=0\) are permitted as well, for example \((010)\) and \((012)\). The zone condition by itself does not promise a film without facets.

**Q:** How badly does a {111} plane fail at the new edge? If it misses by a little, the crystal might manage with a few steps.

**A:** The angle \(\alpha\) between a direction and a plane is the complement of the angle between the direction and the normal, so

\[
\sin\alpha=\frac{|hu+kv+lw|}{\sqrt{h^2+k^2+l^2}\,\sqrt{u^2+v^2+w^2}} .
\]

For \([100]\) this is \(|h|/\sqrt{h^2+k^2+l^2}\). Every {111} plane gives \(1/\sqrt3\), or 35.3°. The nearest {113} planes have \(|h|=1\) and give \(1/\sqrt{11}\), or 17.5°.

The step count is more telling. Silicon has a face-centred cubic lattice, whose points are \((X,Y,Z)/2\) with whole numbers \(X,Y,Z\) of even sum. At such a point

\[
hx+ky+lz=\tfrac12(hX+kY+lZ).
\]

If \(h,k,l\) are all odd, \(hX+kY+lZ\) has the same parity as \(X+Y+Z\), which is even. The lattice layers parallel to the plane therefore lie at whole-number values of \(c\). Moving a distance \(sa\) along \([100]\) changes \(c\) by \(hs\). With \(|h|=1\), the edge passes from one layer to the next every \(a=0.543\) nm. A sidewall that followed the edge by evenly spaced single steps would need one per lattice constant, which leaves no terrace that could be called a {111} or {113} facet.

Compare a \([110]\) edge that is misaligned by a small angle \(\delta\) within the surface. Its unit vector is \((\cos(45^\circ+\delta),\sin(45^\circ+\delta),0)\). For \((1\bar1l)\) the change of \(c\) per lattice constant of travel is, in size,

\[
|\cos(45^\circ+\delta)-\sin(45^\circ+\delta)|=\sqrt2\,\sin\delta ,
\]

so the steps are \(a/(\sqrt2\sin\delta)\) apart. For \(\delta=0.5^\circ\) this is 44 nm, the same for {111} and {113} because \(l\) has dropped out. Such a sidewall is still mostly facet. The zone condition is strict for a perfectly flat face, but its physical effect sets in gradually, through the density of steps.

**Q:** So each degree of turn away from \(\langle110\rangle\) helps?

**A:** For {111}, the step density does rise all the way to \(\langle100\rangle\). For {113} there is an exception on the way. An edge along \([310]\) satisfies the zone condition with \((1\bar31)\), since \(3-3+0=0\). The angle between \([110]\) and \([310]\) has cosine \(4/\sqrt{20}\), which is 26.6°. At that setting a flat {113} sidewall is permitted again, now steep, with \(\cos\theta=1/\sqrt{11}\) and \(\theta=72.5^\circ\). A larger turn therefore does not always take the edge farther from the nearest {113} plane, although at \(\langle100\rangle\) itself {113} is excluded.

**Q:** Could the crystal cheat, by building a sidewall from many small {111} faces?

**A:** Geometry allows it. Put small faces \((111)\) and \((\bar111)\) side by side in equal amounts. Their normals add to

\[
[111]+[\bar111]=[022]\parallel[011],
\]

so the average face is \((011)\), which does follow the \([100]\) edge. The two faces meet along a line perpendicular to both normals:

\[
[111]\times[\bar111]=[0\,\bar2\,2]\parallel[0\bar11].
\]

The ridges run straight up the slope, and someone walking along the mask edge crosses one after another.

The price is area. Each small face makes an angle \(\beta\) with \((011)\), where

\[
\cos\beta=\frac{1\cdot0+1\cdot1+1\cdot1}{\sqrt3\,\sqrt2}=\sqrt{\frac23},
\]

so the sawtooth has \(1/\cos\beta=\sqrt{3/2}=1.22\) times the area of the flat face. If surface energy \(\gamma\) decides, and the energy of the ridges is neglected, the sawtooth wins only when

\[
\gamma_{110}>1.22\,\gamma_{111}.
\]

During growth the rates matter as well, so this is not a complete criterion. Small {111} and {113} faces may also cut the corners of a rectangular window, where no long edge has to be followed. The turn excludes flat {111} sidewalls along the edge, not every piece of {111} surface.

**Q:** You keep saying "permitted". When will I actually see the {110} facet?

**A:** That needs a growth model. Assume a thick mask with a vertical wall, and assume that every permitted facet can start at the foot of that wall. Each face advances along its own normal at a constant rate. Let \(\rho\) be the rate of the facet divided by the rate of the (001) top.

Let \(d\) be the distance from the wall into the window and \(z\) the height. The facet rises away from the wall, so its outward normal leans back towards the wall: \((-\sin\theta,\cos\theta)\) in the \((d,z)\) plane. When the top has grown by \(H\), the facet has advanced by \(\rho H\) from the starting corner, so

\[
-d\sin\theta+z\cos\theta=\rho H .
\]

Solving for the height gives

\[
z=\frac{\rho H}{\cos\theta}+d\tan\theta .
\]

The facet ends where it meets the top, \(z=H\), at \(d=w\):

\[
w=\frac{H-\rho H/\cos\theta}{\tan\theta}
=\frac{H(\cos\theta-\rho)}{\cos\theta}\cdot\frac{\cos\theta}{\sin\theta}
=\frac{H(\cos\theta-\rho)}{\sin\theta}.
\]

A positive width requires

\[
\rho<\cos\theta .
\]

Otherwise the facet plane lies nowhere below the top in the window, and the top reaches the wall undisturbed. For one facet acting alone the thresholds are 0.905 for the 25° {113} plane, 0.577 for the 55° {111} plane and 0.707 for the 45° {110} plane. The shallow {113} facet is the easiest to form: it need be only about 10% slower than the top. If several facets are permitted, the film surface at each \(d\) is the lowest of the planes, provided that orientations between them grow fast enough not to appear as surfaces of their own. I assume this below; otherwise they round the corners or cut them off with further facets, and the sloping region can be wider.

**Q:** Put in numbers for a film like mine: 100 nm thick, in a window 1000 nm wide.

**A:** I choose round rate ratios of 0.7 for {113} and 0.4 for {111}. They are model inputs, not measurements. Thickness and ratios stay fixed while the edge is turned.

For the \([110]\) edge, the {113} plane meets the top at

\[
w=100\ \text{nm}\times\frac{0.9045-0.7}{0.4264}=48.0\ \text{nm}.
\]

At the wall, the {113} plane would stand at \(70/0.9045=77.4\) nm and the {111} plane at \(40/0.5774=69.3\) nm. The lower one is the real surface, so {111} touches the wall. It is also the steeper plane, with \(\tan\theta=1.414\) against 0.471, and the two cross at

\[
d=\frac{77.4-69.3}{1.414-0.471}\ \text{nm}=8.6\ \text{nm}.
\]

The sidewall is {111} for the first 8.6 nm and {113} from there to 48.0 nm. The film is short of its full height by 30.7 nm at the wall and by 18.56 nm at the crossing. The missing cross-section is a trapezium plus a triangle:

\[
\frac{8.6\,(30.7+18.56)}{2}+\frac{39.37\times18.56}{2}\approx212+365=577\ \text{nm}^2 .
\]

For the \([100]\) edge, {111} and {113} drop out, and of the three families followed here only {110} remains. I leave out other permitted planes such as \((012)\), which could widen the sloping region and increase the loss if they grew slowly enough. With a ratio of 0.6,

\[
w=100\ \text{nm}\times\frac{0.7071-0.6}{0.7071}=15.1\ \text{nm}.
\]

The height at the wall is \(60/0.7071=84.9\) nm. The missing cross-section is a triangle with two equal sides, because the slope is 45°, and amounts to 115 nm². That is one fifth of the loss at the \([110]\) edge, but only because of the ratios chosen here. With a {110} ratio of 0.4 the same formula gives a width of 43.4 nm and a loss of about 943 nm², more than at the \([110]\) edge.

With a ratio of 0.8, above the threshold of 0.707, there is no flat {110} facet. The geometry is the same in both cases, and the rate of the flat face makes the difference. I leave out the {111} sawtooth here. If one formed and kept its shape, its average face would advance at \(0.4\times1.22=0.49\) of the top rate, and a 45° slope could remain.

As a test, a height equation was stepped forward in time, with the vertical speed interpolated between the facet slopes and the slowest permitted facet admitted at the wall. On a grid of 0.05 nm its profiles agree with the planes above to within 0.32 nm for the 100 nm film. The difference comes from smearing at the corners and shrinks on a finer grid. This tests the construction of the profile, not the assumption that facets start readily at the wall.

**Q:** How far should I trust these widths for a real reactor?

**A:** Trust the list of permitted planes much more than the widths. The permitted planes follow from geometry alone, whereas the rate ratios depend on temperature and gas mixture. From the formula, a change of \(\rho\) by 0.1 moves \(w\) by \(0.1H/\sin\theta\), which is 23 nm for {113} and 14 nm for {110}, as long as that facet exists and sets the total width. That is about half of the 48.0 nm and nearly all of the 15.1 nm found above, so the widths are only as good as the assumed ratios. A film that rises above its mask also leaves the model, because it can then spread sideways over the oxide.

Surface diffusion is another omission. Silicon that does not stay on the facets may end up on the top. If all of it from both \([110]\) edges spread evenly over the flat part, the top would rise by

\[
\frac{2\times577}{1000-2\times48.0}\ \text{nm}\approx1.3\ \text{nm},
\]

about 1% of the thickness. If it stayed within 100 nm of each facet, the rise there would be \(577/100\approx6\) nm, a visible shoulder.

**Q:** Do heat, wafer miscut or twinned crystal bring {111} back at my \(\langle100\rangle\) edges?

**A:** Heat does not. With a rough expansion coefficient of \(4\times10^{-6}\) per kelvin and 800 K of heating, lengths grow by about 0.3%. A cubic crystal expands equally along its three axes, so the angles and the zone condition stay as they were.

Misalignment, or a miscut that tips the edge out of the (001) plane, puts steps on the facets that are permitted. A miscut about the edge itself adds no steps to these facets, though it does put steps on the (001) top, and it makes the slopes on the two sides of the window differ, by 1° for a miscut of 0.5°. A misalignment of 0.5° at a \([100]\) edge places steps 31 nm apart on {110}. A 0.5° miscut that tips a \([110]\) edge out of the (001) plane places them 62 nm apart on {111} and 21 nm apart on {113}. Errors of this size cannot bridge the 35.3° and 17.5° by which {111} and {113} miss the \([100]\) edge.

Twins deserve more care, since some of the {111} and {113} planes of a twinned region lie in new directions. A first-order twin is made by a half turn about a \(\langle111\rangle\) axis \(\mathbf m\), which has \(\mathbf m\cdot\mathbf m=3\). It sends a normal \(\mathbf n\) to

\[
\mathbf n'=\frac{2(\mathbf n\cdot\mathbf m)}{3}\,\mathbf m-\mathbf n,
\qquad
3\mathbf n'=2(\mathbf n\cdot\mathbf m)\,\mathbf m-3\mathbf n .
\]

If the components of \(\mathbf n\) are all odd, each component of \(3\mathbf n'\) is an even number minus an odd one. It is odd, and so not zero. The exclusion survives, with less margin: the nearest first-order twin {111} plane misses the \([100]\) edge by 11.1° and the nearest first-order twin {113} plane by 5.8°. Twinning a twin again keeps the components odd, apart from a common factor, so perfectly flat faces are still excluded, but for second-order twins the margins shrink to 3.7° and 1.9°. With margins this small, a stepped sidewall close to such a plane is harder to rule out.

**Q:** What should I look for on my next wafer?

**A:** Put both edge directions on the same wafer, so that gas, temperature and thickness are shared, and cut cross-sections perpendicular to the edges, away from the window corners. A flat slope of 25° or 55° beside the \([110]\) edge fits {113} or {111}. Beside the \([100]\) edge, a 45° slope fits {110}, but a cross-section cannot tell a flat {110} face from a fine {111} sawtooth with the same average slope. A view from above can, if it is sharp enough to resolve the ridges, which run up the slope. If there is no slope at all, then within this growth model either {110} grew faster than 0.707 of the top rate or it failed to start at the wall. The numerical output lists the permitted planes of the three families followed here.

## Values computed for the example and the checks

```
silicon lattice constant: 0.5431 nm
edge [110], parallel {111}: (-1,1,1) (1,-1,1)
edge [110], parallel {113}: (-1,1,3) (1,-1,3)
edge [110], parallel {110}: (-1,1,0) (1,-1,0)
edge [100], parallel {111}: none
edge [100], parallel {113}: none
edge [100], parallel {110}: (0,-1,1) (0,1,1)
inclined {111}: tilt 54.74 deg, threshold rate ratio 0.577
inclined {113}: tilt 25.24 deg, threshold rate ratio 0.905
inclined {110}: tilt 45.00 deg, threshold rate ratio 0.707
[100] edge to nearest {111} plane: 35.26 deg
[100] edge to nearest {113} plane: 17.55 deg
[100] edge, layer crossing distance {111}: 0.5431 nm
[100] edge, layer crossing distance {113}: 0.5431 nm
turn from [110] that readmits {113}: 26.57 deg
tilt of that {113} plane: 72.45 deg
sawtooth {111} area / flat {110} area: 1.2247
film thickness: 100 nm; window width: 1000 nm
chosen rate ratios: {113} 0.7, {111} 0.4, {110} 0.6 or 0.8
[110] edge: total facet width 48.0 nm
[110] edge: {111} part 0 to 8.6 nm from wall
[110] edge: film height at wall 69.3 nm
[110] edge: missing cross-section 577 nm^2
[100] edge, ratio 0.6: {110} width 15.1 nm
[100] edge, ratio 0.6: height at wall 84.9 nm
[100] edge, ratio 0.6: missing cross-section 115 nm^2
[100] edge, ratio 0.8: {110} width 0.0 nm
largest profile difference, formula and time stepping: 0.32 nm
assumed misalignment or miscut: 0.5 deg
misaligned [110] edge: step spacing on {111} 44.0 nm
misaligned [110] edge: step spacing on {113} 44.0 nm
misaligned [100] edge: step spacing on {110} 31.1 nm
miscut along [110]: step spacing on {111} 62.2 nm
miscut along [110]: step spacing on {113} 20.7 nm
missing silicon spread over flat top: +1.28 nm
rough expansion coefficient 4e-06 /K, heating 800 K: length change 0.32 %
[100] edge to nearest twin {111} plane: 11.10 deg
[100] edge to nearest twin {113} plane: 5.77 deg
```
